# Steady Passive-Film Thickness and Its Linear Potential Dependence in the Point-Defect Model, part 2

The problem is how the thickness \(L\) of an oxide film on a metal depends on electrode potential \(V\), and what its slope says about the field \(E\) in the film. The coordinate \(x\) runs from metal to solution, and \(E>0\) points outward. \(V\) is the sum of the metal/film drop \(\phi_{mf}\), the film drop \(EL\) (for uniform \(E\)) and the film/solution drop \(\phi_{fs}=\alpha V+\beta\,\mathrm{pH}+\phi_0\), each taken as inner minus outer potential.

The oxide has cation charge \(\chi\); the metal dissolves with oxidation number \(\delta\). Formation at the metal side creates an oxide unit with \(\chi/2\) oxygen vacancies. If irreversible, its rate is \(R_3=k_3\exp(\alpha_3\chi g\phi_{mf})\), with \(g=e/(k_BT)\), elementary charge \(e\), Boltzmann constant \(k_B\) and temperature \(T\). Dissolution has rate \(R_7\), with transfer coefficient \(\alpha_7\) and proton order \(n\). With molar volume \(\Omega\),

\[
\frac{dL}{dt}=\Omega\,(R_3-R_7). \tag{3}
\]

Also \(w=\Omega R_7\), \(b=\alpha_3\chi gE\) and \(\tau=1/(bw)\), the time constant of small deviations. At fixed \(V\) and pH, formation varies as \(e^{-bL}\). For \(\delta=\chi\) and dissolution independent of pH, \(R_7=k_7\) and the steady state obeys

\[
\phi_{mf}^*=\frac{\ln(k_7/k_3)}{\alpha_3\chi g},\qquad
L_{ss}=\frac{(1-\alpha)V-\beta\,\mathrm{pH}-\phi_0-\phi_{mf}^*}{E}. \tag{19}
\]

The drop \(\phi_{mf}^*\) is pinned: it does not depend on \(V\). The slope is \(m=(1-\alpha)/E\).

The example is \(\mathrm{WO_3}\) on tungsten: \(\chi=\delta=6\), \(E=3.5\) MV/cm (0.35 V/nm), \(\alpha=0.30\), \(\alpha_3=0.20\), \(\beta=-0.040\) V per pH unit, \(\phi_0=0.10\) V, pH 2.0, \(T=298.15\) K, \(k_BT/e=0.02569\) V, \(k_3=1.0\times10^{-15}\) and \(k_7=1.73\times10^{-12}\) mol/(cm² s), the latter equivalent to 1.0 µA/cm². Then \(\ln(k_7/k_3)=7.454\), \(\phi_{mf}^*=0.160\) V and \(m=2.0\) nm/V. The line reaches zero thickness at 0.257 V; at 1, 2, 3 and 4 V, \(L_{ss}\) is 1.49, 3.49, 5.49 and 7.49 nm.

As long as the field stays uniform and constant, the thickness depends weakly on the rate constants because they enter through a logarithm. Here \(b=16.35\) nm⁻¹, so a tenfold faster dissolution, with all else fixed, thins the film by \(\ln10/b=0.14\) nm. The time needed to reach the steady state is far more sensitive. With a molar volume of 32 cm³/mol the film dissolves at \(w=\Omega k_7=1.99\) nm/h, and \(\tau=1/(bw)\) is 111 s; tenfold faster dissolution would make it 11 s. A film that starts much too thick needs longer than \(\tau\), since it must first lose its excess at 1.99 nm/h.

This matters when thickness is recorded during a potential sweep. Let \(s=dV/dt\), and let \(y=L-L_{ss}(V)\) be the distance from the steady thickness at the instantaneous potential. Because formation balances dissolution at \(L_{ss}\), the growth term equals \(we^{-by}\). The steady thickness itself moves at the rate \(ms\), so

\[
\frac{dy}{dt}=w(e^{-by}-1)-ms. \tag{21}
\]

Setting the left side to zero gives a constant offset,

\[
y=-\frac1b\ln\!\left(1+\frac{ms}{w}\right),\qquad
1+\frac{ms}{w}>0. \tag{22}
\]

The derivative of the right side of (21) with respect to \(y\) is \(-bwe^{-by}\), which is negative, so the offset is approached from nearby values. Once it is established, and as long as the field stays uniform and constant, the recorded thickness runs parallel to the steady line and has the correct slope.

For an upward sweep at 1 mV/s, \(ms=2.0\times10^{-3}\) nm/s while \(w=5.5\times10^{-4}\) nm/s. At constant field, the logarithm of \(1+3.6\) divided by \(b\) gives a film 0.094 nm thinner than the steady one. Downward sweeps are different, because the film cannot thin faster than it dissolves. Condition (22) requires \(|s|<w/m=0.276\) mV/s. At half this rate the film is \(\ln2/b=0.042\) nm too thick. At \(-1\) mV/s no constant offset exists. In a numerical sweep from 4 to 2 V, which lasts 2000 s, the steady thickness falls by 4.0 nm but dissolution can remove at most 1.1 nm. The film ended 2.9 nm too thick. A slope taken from such a sweep measures the dissolution rate and not the field.

The first neglected effect is the reverse of film formation, in which an oxide unit at the metal side gives its metal back and consumes \(\chi/2\) oxygen vacancies. The reverse barrier contains the fraction \(1-\alpha_3\) of the electrical energy with the opposite sign. The ratio of reverse to forward rate therefore varies as \(\exp(-\chi g\phi_{mf})\), and by mass action also as the power \(\chi/2\) of the vacancy concentration \(c_1\) next to the metal. Let \(\phi_e\) be the drop at which the two rates are equal when \(c_1\) has a reference value \(c^*\). The net rate is

\[
R_3=k_3e^{\alpha_3\chi g\phi_{mf}}
\left[1-e^{-\chi g(\phi_{mf}-\phi_e)}
\left(\frac{c_1}{c^*}\right)^{\chi/2}\right]. \tag{23}
\]

Pinning survives if \(c_1\) does not change with thickness or potential. To examine this, let vacancies hop between sites a distance \(a\) apart. A vacancy carries charge \(2e\), and half of the energy \(2eEa\) gained in a hop lowers the barrier midway. With zero-field hopping rate \(\nu\), the forward and backward rates are \(\nu e^{h}\) and \(\nu e^{-h}\), where \(h=gEa\). In the steady state each dissolved oxide unit is replaced by one formed with \(\chi/2\) vacancies, so the vacancy flux is \(J=(\chi/2)R_7\) through every section. If \(c_i\) is the number of vacancies per unit area in layer \(i\),

\[
J=\nu(e^{h}c_i-e^{-h}c_{i+1}). \tag{24}
\]

One solution is uniform, \(c^*=J/(2\nu\sinh h)\). Subtracting it from the general solution leaves a deviation \(d_i\) that obeys \(d_{i+1}=e^{2h}d_i\). Any disturbance set by the outer interface therefore shrinks by the factor \(e^{-2h}\) per layer on the way to the metal. With \(a=0.27\) nm, \(h=0.35\times0.27/0.02569=3.7\), and the factor is about 1/1600. After a few layers the metal side no longer senses the thickness, and \(c_1=c^*\).

For chains of 6 to 30 sites, solved numerically with the reverse reaction included, the slope remained \((1-\alpha)/E\). The intercept did move. With \(\phi_e=0.20\) V, the pinned drop rises by 0.041 V and the film becomes \(0.041/0.35=0.12\) nm thinner at each potential. When the field that drives the hops was reduced 200-fold in the same chains, the required \(\phi_{mf}\) varied by more than 3 mV between them. Strong-field transport thus keeps the pinning exact when formation is reversible. Without it the loss is small, because \(c_1\) enters through a logarithm: by (23), a tenfold change of \(c_1\) moves the drop by at most \((\ln10/2)\,k_BT/e=0.030\) V, which hardly alters a slope measured over several volts. In this test only the bias of the hops was reduced, and the field in the film drop was kept at 0.35 V/nm. If the field itself were 200 times weaker, a shift of this size would be comparable with the whole drop across a film of 6 to 30 layers, and the slope there would fall well below \((1-\alpha)/E\); it would recover for films of hundreds of layers or more.

The second neglected effect, the charge of these vacancies, can be much larger. Let \(D=\nu a^2\) be their diffusivity at zero field. Dividing \(c^*\) by \(a\) gives their number per unit volume, and Gauss's law gives the gradient \(p\) of the field:

\[
N_v=\frac{Ja}{2D\sinh h},\qquad
p=\frac{dE}{dx}=\frac{2eN_v}{\varepsilon_r\varepsilon_0}. \tag{25}
\]

Here \(J\) is counted in particles, \(\varepsilon_0\) is the permittivity of vacuum and \(\varepsilon_r\) the relative permittivity of the oxide. Positive charge makes the field grow towards the solution. Suppose that the field at the metal side stays at \(E\), and that no other charge compensates the vacancies. The film drop required by the interfaces is still \(EL_{ss}\), so the actual thickness \(L'\) satisfies

\[
EL'+\tfrac12pL'^2=EL_{ss},\qquad
L'=\frac{\sqrt{E^2+2pEL_{ss}}-E}{p}. \tag{26}
\]

The positive root is taken because \(L'\) must tend to \(L_{ss}\) as \(p\) tends to zero.

With the rough value \(\varepsilon_r=50\) and \(D=10^{-16}\) cm²/s, the density is \(2.1\times10^{19}\) cm⁻³. At 2 V the field rises by 0.50 MV/cm across the film. The thicknesses at 1, 2, 3 and 4 V become 1.44, 3.25, 4.95 and 6.54 nm, and the slope between neighbouring potentials falls from 1.8 to 1.6 nm/V. With \(D=10^{-17}\) cm²/s the density is ten times larger and the rise at 2 V is 3.6 MV/cm, as large as the assumed field itself. The thicknesses are then 1.18, 2.31, 3.21 and 3.99 nm. At 4 V this is 47 per cent below the constant-field value, and the plot is plainly curved.

These figures overstate the effect, because they take the vacancy density as uniform. A stronger field moves the vacancies faster and so dilutes them. If the field exceeds its value at the metal side by \(F\), the density falls by the factor \(e^{-gaF}\), since \(\sinh h\) is nearly \(e^h/2\) here. Gauss's law becomes \(dF/dx=pe^{-gaF}\), with \(p\) from (25), and its solution is \(F=\ln(1+\kappa x)/(ga)\) with \(\kappa=gap\). Integrating the field over the film gives the condition
\[
EL'+\frac{(1+\kappa L')\ln(1+\kappa L')-\kappa L'}{ga\,\kappa}=EL_{ss}.
\]
At 4 V it yields about 6.7 nm for the larger diffusivity and 5.3 nm for the smaller, which is 10 and 29 per cent below the constant-field value. The correction is slight in the first case and large in the second. For the smaller diffusivity the slope between neighbouring potentials now falls only from 1.4 to 1.3 nm/V, so a nearly straight plot can hide a field that is far from uniform. The estimates nevertheless show that the linear law cannot be taken for granted at this vacancy flux. It needs mobile vacancies, a low dissolution rate or compensating negative charge. An upward sweep strengthens the effect, because faster film formation sends more vacancies through the film; the slope recorded in the sweep is then not that of the steady film. For the same reason a film held at constant potential approaches its steady thickness more slowly: the extra vacancies raise the film drop and so hold back growth. At 4 V the time constant is about ten times \(\tau\) for both diffusivities. Faster dissolution also raises the vacancy density, and so thins the film by far more than the logarithm in (19) implies: at 4 V a tenfold faster dissolution removes about 1.5 nm for the larger diffusivity and 1.4 nm for the smaller, instead of 0.14 nm. All these estimates assume that the field at the metal side stays at \(E\).

One mechanism proposed for holding the field constant is electron tunnelling from the valence band to the conduction band inside the film, which would separate charge and oppose any rise of the field. For bands that follow the potential rigidly, the two band edges reach the same energy when the film drop times \(e\) equals the band gap. With a rough gap of 3.0 eV this happens at 4.54 V, where \(0.70\times(4.54-0.257)=3.0\) V. This alignment is necessary but not sufficient for an appreciable current, since the electrons would still have to tunnel through \(3.0/0.35=8.6\) nm. From 1 to 4 V the film drop lies between 0.52 and 2.62 V, so with this gap the bands do not align. With a gap of 2.6 eV they would align near 4.0 V, but the tunnelling distance would still be 7.4 nm, too long for an appreciable direct current. Band-to-band tunnelling is therefore not available for the example; tunnelling through defect states in the gap is not considered here. In that range the constant field has to be justified by measurement or by another source of compensation.

Temperature acts on the intercept. At 333.15 K, \(k_BT/e\) is 0.0287 V. If the activation energy of dissolution exceeds that of formation by 0.5 eV, an assumed difference, \(\ln(k_7/k_3)\) rises by 2.0 to about 9.5. The pinned drop becomes \(9.5\times0.0287/1.2=0.227\) V, and the film is 0.19 nm thinner at the same potential. This comparison holds \(\alpha\), \(\beta\), \(\phi_0\) and \(E\) fixed; the slope is then unchanged.

Set beside real tungsten, a slope of 2.0 nm/V has the size found for anodic oxide on this metal, roughly 2 nm/V, and a field of a few MV/cm is typical of thin anodic oxides. The agreement does not test the model, since \(E\) and \(\alpha\) were chosen with typical sizes and the slope fixes their combination alone. The dissolution rate varies widely with the solution, and complexing agents can raise it well above 1 µA/cm². During polishing, abrasion removes oxide as well. A uniform, steady loss of 100 nm/min, an assumed figure, would be about 3000 times \(w\). To replace it at the assumed field, with \(D=10^{-16}\) cm²/s, (25) would require about \(6\times10^{22}\) vacancies per cm³, more than the \(5.6\times10^{22}\) oxygen sites per cm³ in the oxide. The constant-field law therefore cannot be extended to such rapid removal with these parameters. The assumption of a uniform field also needs checking: for the two diffusivities considered, its failure lowers the thickness at 4 V by about 10 and 29 per cent when the dilution of the vacancies is included.

To extract a field from measured thicknesses, one therefore needs films grown from a smaller thickness and held at each potential until the thickness stops changing, together with an independent value of \(\alpha\) and dissolution that leaves the oxidation number unchanged. If the metal/film drop is also the same at every potential, \((1-\alpha)/m\) is the added film drop per added thickness. It equals the field in the film only if that field is the same at every thickness, which a straight plot alone does not prove. If the plot bends downward, as in the space-charge estimates, a single field does not describe the film. The numerical output below lists the main values for the example; the estimates that include the dilution of the vacancies are not part of it.

## Computed values

```
INPUTS (rough values, WO3 on tungsten)
temperature 298.15 K; pH 2.0; H+ order n 0.0
chi 6; delta 6; alpha 0.30; alpha3 0.20
beta -0.040 V per pH; phi0 0.100 V
field 3.50 MV/cm = 0.350 V/nm
molar volume 32.0 cm3/mol
dissolution current equivalent 1.00 uA/cm2
k3 1.000e-15 mol/(cm2 s); k7 1.727e-12 mol/(cm2 s)
STEADY FILM
kT/e 0.02569 V; ln(k7/k3) 7.454
pinned metal/film drop 0.1596 V
slope dL/dV 2.000 nm/V; onset potential 0.257 V
slope dL/dpH 0.114 nm per pH
V 1.0 V: L 1.487 nm (integrated 1.487); drops m/f 0.160, film 0.520, f/s 0.320 V
V 2.0 V: L 3.487 nm (integrated 3.487); drops m/f 0.160, film 1.220, f/s 0.620 V
V 3.0 V: L 5.487 nm (integrated 5.487); drops m/f 0.160, film 1.920, f/s 0.920 V
V 4.0 V: L 7.487 nm (integrated 7.487); drops m/f 0.160, film 2.620, f/s 1.220 V
TIME AND SWEEP
b 16.35 1/nm; dissolution 1.990 nm/h
relaxation time 110.7 s
fastest followed downward sweep 0.276 mV/s
L-L_ss at +1 mV/s -0.094 nm
L-L_ss at half the downward limit 0.042 nm
excess after 4 to 2 V at -1 mV/s 2.91 nm
VALENCE-RAISING CASE (chi 3, delta 6, round parameters)
alpha 0.30; alpha3 0.15; alpha7 0.50; field 3.0 MV/cm
L at 1.0 V 2.567 nm; at 1.2 V 2.367 nm
slope -1.000 nm/V
NEGLECTED EFFECTS
hop length 0.27 nm; relative permittivity 50
D 1e-16 cm2/s: vacancies 2.13e+19 per cm3
  field rise across film at 2 V 0.50 MV/cm
  L at 1,2,3,4 V: 1.44, 3.25, 4.95, 6.54 nm
D 1e-17 cm2/s: vacancies 2.13e+20 per cm3
  field rise across film at 2 V 3.56 MV/cm
  L at 1,2,3,4 V: 1.18, 2.31, 3.21, 3.99 nm
reverse step, equal rates at 0.20 V: L shift -0.117 nm
at 333.15 K, activation difference 0.5 eV: L shift -0.193 nm
tenfold dissolution rate: L shift -0.141 nm
film drop reaches gap of 3.0 eV at V 4.54 V
layers of 0.38 nm in film at 1 V: 3.9
```
